# Degree of dissociation: dependence on pressure and inert gas

## Statement

A gas A dissociates by A ⇌ 2B in the presence of a gas I that takes no part in the reaction. The symbols are as follows.

- $n_0$ is the amount of A that would be present if no A were dissociated.
- $\alpha$ is the fraction of this $n_0$ that is dissociated at equilibrium.
- $m$ is the amount of I divided by $n_0$.
- $p$ is the total pressure, $p^\circ=1$ bar is the standard pressure, and $P=p/p^\circ$.
- $K=\exp(-\Delta G^\circ/RT)$ with $\Delta G^\circ=2\mu_B^\circ-\mu_A^\circ$ is the dimensionless equilibrium constant of the reaction as written. It depends on $T$ alone once $p^\circ$ is fixed.

For an ideal gas mixture with $P>0$ and $m\ge 0$, the degree of dissociation at given $T$ and $p$ is the one root between 0 and 1 of

$$4\alpha^2P=K(1-\alpha)(1+\alpha+m). \tag{1}$$

Without inert gas, $m=0$, this becomes

$$\alpha=\left(\frac{K}{K+4P}\right)^{1/2}. \tag{2}$$

For general $m$, expanding (1) gives $(K+4P)\alpha^2+Km\alpha-K(1+m)=0$, whose positive root is

$$\alpha=\frac{-Km+\sqrt{K^2m^2+4(1+m)(K+4P)K}}{2(K+4P)}. \tag{3}$$

At given $T$ and $V$ the inert gas drops out. With $c=n_0RT/(Vp^\circ)$,

$$\frac{4\alpha^2c}{1-\alpha}=K,\qquad \alpha=\frac{2}{1+\sqrt{1+16c/K}}. \tag{4}$$

Inert gas added at fixed $T$ and $V$ therefore leaves $\alpha$ unchanged, while inert gas added at fixed $T$ and $p$ raises it.

## Consequences

**Pressure.** Differentiating the logarithm of (2) gives, for $m=0$,

$$\left(\frac{\partial\ln\alpha}{\partial\ln p}\right)_T=-\frac{1-\alpha^2}{2}.$$

The slope tends to 0 as $\alpha\to1$ and to $-1/2$ as $\alpha\to0$. Solving (2) for the pressure gives $P=K(1-\alpha^2)/(4\alpha^2)$, so half of A is dissociated at $P/K=3/4$.

**Inert gas at fixed pressure.** Equation (1) can be written as

$$P=\frac{K}{4}\,\frac{1-\alpha}{\alpha}\,\frac{1+\alpha+m}{\alpha}.$$

Both fractions that contain $\alpha$ fall as $\alpha$ rises, and the last one rises with $m$. At fixed $P$ a larger $m$ must therefore be balanced by a larger $\alpha$. Since (1) also gives $1-\alpha\le 4P/(Km)$, $\alpha$ tends to 1 as $m\to\infty$. For $P\to\infty$ at fixed $m$, $\alpha$ tends to 0 and $\alpha^2P$ tends to $K(1+m)/4$.

**One variable for both cases.** Let $p_r=p(1+\alpha)/(1+\alpha+m)$ be the sum of the partial pressures of A and B. Inserting it in (1) gives

$$\alpha=\left(\frac{K}{K+4p_r/p^\circ}\right)^{1/2}. \tag{5}$$

At a given temperature, $\alpha$ is fixed by $p_r$. Adding I at fixed $p$ lowers $p_r$. Adding I at fixed $V$ leaves $p_r=n_0RT(1+\alpha)/V$ as it was.

## Values for a model of hydrogen

Take H$_2$ ⇌ 2H at 3000 K with an assumed equilibrium constant $K=$ 0.025. The numbers below belong to this model. The last column is for $m=$ 9 at the stated total pressure.

| $p$ / bar | $\alpha$ from (2), $m=0$ | $\alpha$ from (3), with inert gas |
|---|---|---|
| 0.01 | 0.620 | 0.885 |
| 0.1 | 0.243 | 0.547 |
| 1 | 0.0788 | 0.223 |
| 10 | 0.0250 | 0.0763 |

Half of the hydrogen is dissociated at 0.0187 bar when no inert gas is present.

The two ways of adding inert gas can be compared from one starting state: $n_0=1$ mol, $m=0$ and $p=$ 1 bar. The volume is $V=n_0RT(1+\alpha)/p=$ 0.269 m³, and $\alpha=$ 0.0788. Now 9 mol of inert gas is added.

- **Fixed volume.** The equilibrium condition at fixed $T$ and $V$ does not contain $m$, so $\alpha$ stays at 0.0788. The total pressure is multiplied by $(1+\alpha+m)/(1+\alpha)$ and becomes 9.34 bar.
- **Fixed pressure.** The equilibrium condition at fixed $T$ and $p$ contains $m$, and $\alpha$ rises to 0.223. The volume becomes 2.55 m³, and $p_r$ falls to 0.120 bar.

## First derivation: minimum of a thermodynamic potential

**Amounts.** Dissociation of the fraction $\alpha$ leaves

$$n_A=n_0(1-\alpha),\quad n_B=2n_0\alpha,\quad n_I=n_0m,\quad n=n_0(1+\alpha+m).$$

**Gibbs energy.** In an ideal gas mixture each species has the chemical potential $\mu_i=\mu_i^\circ(T)+RT\ln(p_i/p^\circ)$ with $p_i=n_ip/n$. At constant $T$ and $p$, $dG=\sum_i\mu_i\,dn_i$. Here $dn_A=-n_0\,d\alpha$, $dn_B=2n_0\,d\alpha$ and $dn_I=0$, so

$$\frac{1}{n_0}\left(\frac{\partial G}{\partial\alpha}\right)_{T,p}=2\mu_B-\mu_A=\Delta G^\circ+RT\ln\frac{(p_B/p^\circ)^2}{p_A/p^\circ}.$$

The partial pressures are

$$\frac{p_A}{p^\circ}=\frac{1-\alpha}{1+\alpha+m}P,\qquad \frac{p_B}{p^\circ}=\frac{2\alpha}{1+\alpha+m}P.$$

Squaring the second and dividing by the first cancels one factor $P$ and one factor $1+\alpha+m$:

$$\frac{1}{n_0}\left(\frac{\partial G}{\partial\alpha}\right)_{T,p}=\Delta G^\circ+RT\ln\frac{4\alpha^2P}{(1-\alpha)(1+\alpha+m)}.$$

**The minimum.** The argument of the logarithm equals $4P$ times $\alpha/(1-\alpha)$ times $\alpha/(1+\alpha+m)$. Both fractions increase with $\alpha$. The argument therefore runs monotonically from 0 at $\alpha=0$ to infinity at $\alpha=1$, and the derivative of $G$ changes sign once, from negative to positive. The Gibbs energy thus has a single minimum, at which

$$\frac{4\alpha^2P}{(1-\alpha)(1+\alpha+m)}=\exp\left(-\frac{\Delta G^\circ}{RT}\right)=K.$$

This is (1). For $m=0$ the product $(1-\alpha)(1+\alpha)$ is $1-\alpha^2$, so $4\alpha^2P=K-K\alpha^2$, which gives (2).

**Fixed volume.** At constant $T$ and $V$ the potential to be minimised is the Helmholtz energy, and $dF=\sum_i\mu_i\,dn_i$. The partial pressures are now $p_i=n_iRT/V$, that is, $p_A/p^\circ=(1-\alpha)c$ and $p_B/p^\circ=2\alpha c$. Hence

$$\frac{1}{n_0}\left(\frac{\partial F}{\partial\alpha}\right)_{T,V}=\Delta G^\circ+RT\ln\frac{4\alpha^2c}{1-\alpha}.$$

This derivative also increases from $-\infty$ to $+\infty$, and its zero is the first equation of (4). Neither $m$ nor $p$ appears in it. The quadratic $4c\alpha^2+K\alpha-K=0$ has the positive root $(\sqrt{K^2+16Kc}-K)/(8c)$. Multiplying numerator and denominator by $\sqrt{K^2+16Kc}+K$ turns this root into the second equation of (4).

## Second derivation: counting molecular states

**Weights.** Enclose the gas in a volume $V$ at temperature $T$. Let it hold $M$ molecules of I and enough A and B to make $N$ molecules of A on full recombination. If $j$ of these $N$ are dissociated, there are $N-j$ molecules of A and $2j$ particles of B. With single-particle partition functions $q_A$, $q_B$ and $q_I$, whose energies are counted from a common zero, the states with this $j$ contribute

$$Z_j=\frac{q_A^{N-j}}{(N-j)!}\,\frac{q_B^{2j}}{(2j)!}\,\frac{q_I^M}{M!}$$

to the canonical partition function $Z=\sum_{j=0}^{N}Z_j$. The probability of $j$ is $Z_j/Z$.

**Inert gas at fixed volume.** The factor $q_I^M/M!$ is the same for every $j$ and cancels from $Z_j/Z$. The whole distribution of $j$, and with it $\alpha=\langle j\rangle/N$, is independent of $M$ at fixed $T$, $V$ and $N$. This holds for every $N$, large or small.

**Ratio of neighbours.** Write $q_B^2/q_A=\kappa N$. Then

$$\frac{Z_{j+1}}{Z_j}=\kappa N\,\frac{N-j}{(2j+1)(2j+2)}. \tag{6}$$

The ratio falls as $j$ rises. Let $N\to\infty$ at fixed $V/N$. Since each $q$ is proportional to $V$, $\kappa$ stays fixed. With $x=j/N>0$ the ratio tends to

$$r(x)=\frac{\kappa(1-x)}{4x^2},$$

which decreases from infinity to 0 on the interval from 0 to 1. It equals 1 at one point $x^*$.

**Concentration at $x^*$.** Choose a small $\delta>0$ such that $x^*\pm\delta$ lies between 0 and 1.

- For $x\ge x^*+\delta/2$, the ratio (6) is at most $r(x^*+\delta/2)<1$, because $(2j+1)(2j+2)>4j^2$.
- For $x\le x^*-\delta/2$ and sufficiently large $N$, the ratio exceeds a fixed number greater than 1, because it falls with $j$ and tends to $r(x^*-\delta/2)>1$ at the upper end of this range.

A term farther than $\delta N$ from $x^*N$ is separated from the terms at distance $\delta N/2$ by about $\delta N/2$ such steps. It is therefore smaller than they are by a factor that decays exponentially with $N$. There are at most $N+1$ terms, so the total probability outside the band of half-width $\delta N$ tends to 0. Because $\delta$ may be as small as desired, $\langle j\rangle/N\to x^*$. Hence $\alpha=x^*$ and

$$4\alpha^2=\kappa(1-\alpha). \tag{7}$$

**The constant.** Write $q_A=V\phi_A(T)$ and $q_B=V\phi_B(T)$, so that $\kappa=(V/N)\,\phi_B^2/\phi_A$. For $n$ particles of a single ideal gas, $F=-k_BT\ln(q^n/n!)$. Stirling's formula for large $n$ gives the chemical potential per particle as $-k_BT\ln(q/n)$. At the standard pressure $V/n=k_BT/p^\circ$, and this becomes $-k_BT\ln(\phi k_BT/p^\circ)$. Forming the difference for 2B and A gives

$$K=\frac{\phi_B^2}{\phi_A}\,\frac{k_BT}{p^\circ},\qquad\text{hence}\qquad \kappa=K\,\frac{p^\circ V}{Nk_BT}.$$

Since $Nk_B=n_0R$, the last fraction is $1/c$, and (7) is the first equation of (4).

**The pressure.** Each $Z_j$ is proportional to $V^{N+j+M}$, because there are $N+j+M$ particles in all. From $p=k_BT\,(\partial\ln Z/\partial V)_T$ it follows that

$$pV=k_BT\,(N+\langle j\rangle+M)=Nk_BT\,(1+\alpha+m),\qquad m=M/N.$$

Therefore $\kappa=K(1+\alpha+m)/P$. Inserting this in (7) gives $4\alpha^2P=K(1-\alpha)(1+\alpha+m)$, which is (1). The right-hand side divided by $\alpha^2$ falls monotonically from infinity to 0 as $\alpha$ goes from 0 to 1, so each pressure belongs to one $\alpha$. Setting $m=0$ gives (2).

## What each route assumes

**Both routes.** The gas contains A, B and I and no other species. It is uniform, closed and at reaction equilibrium at a given temperature. Interactions between the particles are left out of the energy, so that the mixture is ideal. The inert gas neither reacts nor condenses.

**First route.** The premises are the second law, in the form of a minimum of $G$ at fixed $T$ and $p$ or of $F$ at fixed $T$ and $V$, and the ideal-gas form of the chemical potentials. No molecular model enters. $K$ appears through the standard chemical potentials, whose values must be supplied from outside.

**Second route.** The premises are the canonical distribution, single-particle partition functions proportional to $V$, and division by the factorials for identical particles. This division presupposes that the particles are few compared with the single-particle states open to them. The limit of large $N$ is needed for (7) and for the link between $\kappa$ and $K$, but not for the statement that inert gas at fixed volume leaves $\alpha$ unchanged. Here $K$ is expressed through $\phi_A$ and $\phi_B$, which follow from the energy levels of the separate particles.